# Finite-Volume Schrödinger Equation on Nonuniform Meshes with a Symmetric Tridiagonal Matrix

Suppose that a quantum well must be solved many times inside a Schrödinger–Poisson loop, and that 80 mesh intervals are affordable. Should they be equal, or crowded into the well and stretched in the barriers? Stretching spends points where the wavefunction varies, but the obvious difference matrix is then no longer symmetric, and the fast, stable solvers for symmetric tridiagonal matrices seem lost. The decision depends on two results: symmetry can be restored without changing any eigenvalue, and the energy error can be estimated interval by interval.

## A problem with two unknowns

The equation is

$$-\frac{\hbar^2}{2}\frac{d}{dz}\left(\frac{1}{m(z)}\frac{d\psi}{dz}\right)+V(z)\psi=E\psi ,$$

with $\psi=0$ at two hard walls. At a material interface $\psi$ and $\psi'/m$ are continuous; $\psi'$ itself jumps.

For a hand calculation choose units with $\hbar^2/2=1$ and set $V=0$. Put walls at $z=0$ and $z=5$, and unknowns $\psi_1,\psi_2$ at $z=1$ and $z=2$. The intervals have lengths 1, 1 and 3. Let $m=1$ for $z<2$ and $m=1/3$ for $z>2$, so the interface lies on the second node.

Give each node the cell that reaches halfway to its neighbours. The first cell runs from 0.5 to 1.5 and has width $w_1=1$; the second runs from 1.5 to 3.5 and has width $w_2=2$. Define $J=\psi'/m$. Integrating the equation over a cell gives

$$J(\text{left face})-J(\text{right face})=E\int_{\rm cell}\psi\,dz\approx E\,w_i\psi_i .$$

Each face lies inside an interval of constant mass, where $J\approx\Delta\psi/(mh)$. The factors $1/(mh)$ are $1/(1\cdot1)=1$, $1/(1\cdot1)=1$ and $1/(\tfrac13\cdot3)=1$. Since $\psi$ vanishes at the walls,

$$(\psi_1-0)-(\psi_2-\psi_1)=E\psi_1,\qquad (\psi_2-\psi_1)-(0-\psi_2)=2E\psi_2 ,$$

or

$$\begin{pmatrix}2&-1\\-1&2\end{pmatrix}\begin{pmatrix}\psi_1\\\psi_2\end{pmatrix}=E\begin{pmatrix}1&0\\0&2\end{pmatrix}\begin{pmatrix}\psi_1\\\psi_2\end{pmatrix}.$$

The left matrix is symmetric because what leaves one cell enters the next. Dividing the second row by 2 spoils this:

$$A=\begin{pmatrix}2&-1\\-\tfrac12&1\end{pmatrix}.$$

Instead, share the division between row and column. Set $\varphi_1=\psi_1$ and $\varphi_2=\sqrt2\,\psi_2$, and divide the second equation by $\sqrt2$. Then

$$T=\begin{pmatrix}2&-1/\sqrt2\\-1/\sqrt2&1\end{pmatrix},\qquad T\varphi=E\varphi .$$

Both $A$ and $T$ have trace 3 and determinant $2-\tfrac12=\tfrac32$, so both give $E^2-3E+\tfrac32=0$ and $E=(3\pm\sqrt3)/2$. The lower value is 0.634. Replacing $A$ by $(A+A^T)/2$ also gives a symmetric matrix, but its off-diagonal element is $-\tfrac34$, its determinant is $2-\tfrac9{16}$, and its lower eigenvalue is 0.599. That is a different problem.

The first row gives $\psi_2/\psi_1=2-E=(1\mp\sqrt3)/2$ for the two states. Their plain scalar product, with $\psi_1=1$, is $1+(1-3)/4=\tfrac12$. Weighted with the cell widths it is $1+2(1-3)/4=0$. The weighted sum approximates $\int\psi_a\psi_b\,dz$, so it is the one that should vanish.

## The general matrix

Let the nodes be $z_0<\dots<z_N$, with walls at the ends, and write

$$h_i=z_{i+1}-z_i,\qquad w_i=\tfrac12(h_{i-1}+h_i),\qquad J=\frac{\hbar^2}{2}\frac{\psi'}{m}.$$

Here $J$ is the quantity exchanged between cells, not the probability current. Across one interval $\psi'=2mJ/\hbar^2$. Taking $J$ constant there,

$$\psi_{i+1}-\psi_i=\frac{2J_i}{\hbar^2}\int_{z_i}^{z_{i+1}}m\,dz
\quad\Rightarrow\quad J_i=g_i(\psi_{i+1}-\psi_i),\quad g_i=\frac{\hbar^2}{2\int_{z_i}^{z_{i+1}}m\,dz}.$$

Masses add along an interval as resistors add in series.

Split $V$ into a band edge $V_b$, constant in each layer, and a smooth electrostatic part $U$ known at the nodes. Integration over cell $i$ gives $K\psi=EW\psi$ with $W=\mathrm{diag}(w_i)$ and

$$K_{ii}=g_{i-1}+g_i+\int_{{\rm cell}\,i}V_b\,dz+w_iU_i,\qquad K_{i,i+1}=K_{i+1,i}=-g_i .$$

The wall nodes are dropped, but their couplings $g_0$ and $g_{N-1}$ stay in the first and last diagonal elements.

Now put $\varphi=W^{1/2}\psi$ and multiply from the left by $W^{-1/2}$:

$$T\varphi=E\varphi,\quad T=W^{-1/2}KW^{-1/2},\quad T_{ii}=\frac{K_{ii}}{w_i},\quad T_{i,i+1}=-\frac{g_i}{\sqrt{w_iw_{i+1}}}.$$

Because $W^{-1}K=W^{-1/2}\,T\,W^{1/2}$, the two matrices are similar and have the same eigenvalues. A unit eigenvector satisfies $\sum_i\varphi_i^2=\sum_iw_i\psi_i^2=1$, which is the normalisation integral on the mesh. The calculation is therefore:

1. Form $g_i$, $w_i$ and the cell integrals of the band edge.
2. Store the diagonal and one off-diagonal of $T$.
3. Find the wanted eigenpairs with a symmetric tridiagonal solver.
4. Return to the wavefunction by $\psi_i=\varphi_i/\sqrt{w_i}$.

Averaging $W^{-1}K$ with its transpose leaves the diagonal alone but makes the coupling stronger than in $T$ by

$$\frac{g_i}{2}\left(\frac1{w_i}+\frac1{w_{i+1}}\right)-\frac{g_i}{\sqrt{w_iw_{i+1}}}=\frac{g_i}{2}\left(\frac1{\sqrt{w_i}}-\frac1{\sqrt{w_{i+1}}}\right)^2 .$$

The lowest eigenvector of $T$ can be taken positive, so this extra negative coupling lowers the lowest level. If a pattern of unequal cell widths is kept while the mesh is refined, $g\sim1/h$ and $1/w\sim1/h$, and the fault grows as $1/h^2$.

## Why an uneven mesh still gives second order

Inside a layer, with $h_-$ and $h_+$ the intervals left and right of a node, Taylor expansion of the exact solution $u$ gives

$$\frac{u_{i+1}-u_i}{h_+}=u'+\frac{h_+}{2}u''+\frac{h_+^2}{6}u'''+\dots,\qquad
\frac{u_i-u_{i-1}}{h_-}=u'-\frac{h_-}{2}u''+\frac{h_-^2}{6}u'''-\dots$$

Subtract, divide by $w=(h_++h_-)/2$, and use $h_+^2-h_-^2=(h_+-h_-)(h_++h_-)$. The result is $u''+\tfrac13(h_+-h_-)u'''+O(h^2)$. If neighbouring intervals keep a fixed ratio other than 1, the equation is locally violated at first order. The energy is nevertheless better.

Let all jumps of $m$ and $V_b$ lie on nodes. Let $v$ be the discrete eigenvector with energy $E_h$, and $v_I$ its piecewise linear interpolant. Multiply the exact equation by $v_I$ and integrate by parts. No boundary terms arise, because $v_I$ vanishes at the walls and $u'/m$ is continuous:

$$\int\frac{\hbar^2}{2m}u'v_I'\,dz+\int(V-E)\,u\,v_I\,dz=0 .$$

On each interval $v_I'$ and $m$ are constants, so the first integral is evaluated without error:

$$\int\frac{\hbar^2}{2m}u'v_I'\,dz=\sum_i\frac{\hbar^2}{2m_ih_i}(v_{i+1}-v_i)(u_{i+1}-u_i)=\sum_ig_i(v_{i+1}-v_i)(u_{i+1}-u_i).$$

This is the kinetic part of $v^TKu$. The potential part of $v^TKu$ is the trapezoidal sum of $Vuv$, with one-sided values of $V$ at interfaces; call such a sum $Q[\cdot]$. Likewise $v^TWu=Q[uv]$. Since $K$ is symmetric, $v^TKu=E_hv^TWu$. Subtracting the exact identity and rearranging,

$$(E_h-E)\,Q[uv]=Q[(V-E)uv]-\int(V-E)\,u\,v_I\,dz .$$

What remains is a trapezoidal error, which for an integrand $f$ is $h_i^3f''/12$ per interval at leading order. With $f=(V-E)uv_I$ and $v_I''=0$,

$$f''=[V''u+2V'u'+(V-E)u'']v_I+2[V'u+(V-E)u']v_I' .$$

To replace $v_I$ by $u$, one needs convergence of $v_I$ and of its slope in mean square. For linear $v_I$ the trapezoidal and exact integrals of $v_I^2$ differ by $h_i^3v_I'^2/6$ per interval, and the kinetic energy of $v_I$ is exact. The discrete problem is thus a Rayleigh–Ritz problem with piecewise linear functions, perturbed by terms that vanish with the largest $h$. Bounded kinetic energy in one dimension lets a subsequence of the $v_I$ converge uniformly, and the limit solves the exact equation. The min–max principle assigns it the right level, and convergence of the energy then forces the slopes to converge. Levels between hard walls are nondegenerate, so the limit is $u$ up to sign. With $\int u^2dz=1$,

$$E_h-E\simeq\sum_i\frac{h_i^3}{12}\Big[V''u^2+4V'uu'+(V-E)(uu''+2u'^2)\Big]_{\rm midpoint}.$$

The sum is of order $h^2$, without any demand that neighbouring intervals be similar.

Two cases show its signs. In a flat box with hard walls and equal intervals, $V=0$ and $u=\sqrt{2/L}\sin kz$. The integral of $uu''+2u'^2$ is $-k^2+2k^2=k^2$, hence $E_h-E\simeq-Ek^2h^2/12$. This agrees with the discrete dispersion $E_h=(\hbar^2/2m)(2-2\cos kh)/h^2$ expanded to the next order. In a flat barrier with a decaying tail, $u''=\kappa^2u$ and $u'^2=\kappa^2u^2$, so the density of the error is $+\tfrac14h^2\kappa^2(V-E)u^2$. A barrier pushes the computed level up, while a well can push it down, and the two can cancel.

The orders were tested in the well described below, with widths in the repeating ratio 0.5 : 1 : 1.5, used 50 and then 100 times per layer. The energies of two levels converged with orders 1.998 and 1.999 and the node values with 2.06 and 2.01, while the residual of level 1 inside the well had order 0.985. On the finer mesh the error formula was tested with flat bands, and again with an added potential of slope 0.03 MV/cm at the centre and curvature 0.002 eV/nm². Its largest miss was 0.004 % of the summed magnitudes of the interval terms.

## An 8 nm well on 80 intervals

Take an 8 nm well between 16 nm barriers, with masses 0.067 and 0.092 free-electron masses and a band offset of $V_0=0.23$ eV. These are rough values for GaAs between Al$_{0.3}$Ga$_{0.7}$As. The graded mesh has 32 equal intervals of 0.25 nm in the well and 24 in each barrier, growing by 8 % per step away from the well, up to 1.41 nm.

At the left interface $h_-=0.23965$ nm and $h_+=0.25$ nm, so $w=0.24482$ nm. With $\hbar^2/2m_e=0.0381$ eV nm²,

$$g_-=\frac{0.0381}{0.092\times0.23965}=1.728,\qquad g_+=\frac{0.0381}{0.067\times0.25}=2.275\ \text{eV nm}.$$

The barrier fills the left part of the cell, so the mean band edge is $0.23\times(0.23965/2)/0.24482=0.1126$ eV. Hence

$$T_{ii}=\frac{1.728+2.275}{0.24482}+0.1126=16.46\ \text{eV},$$

and with the neighbouring cell widths 0.24923 and 0.25 nm the off-diagonal elements are $-1.728/\sqrt{0.24923\times0.24482}=-6.996$ eV and $-2.2746/\sqrt{0.24482\times0.25}=-9.194$ eV. Without the scaling, the left pair would be $-7.058$ eV in the row and $-6.934$ eV in the column.

For reference energies let $a=4$ nm be half the well width, $B=16$ nm, $k$ the wavenumber in the well and $\kappa$ the decay constant in the barrier. The even state is $\cos kz$ inside and proportional to $\sinh\kappa(a+B-|z|)$ outside. Continuity of $\psi'/(m\psi)$ at $z=a$ requires

$$\frac{k\tan ka}{m_w}=\frac{\kappa\coth\kappa B}{m_b};$$

for the odd state $\tan ka$ becomes $-\cot ka$. The roots are 40.852 and 156.642 meV. With the number of intervals held at 80, the errors in meV are:

| Level, mesh | Well part | Barrier part | Actual error |
|---|---|---|---|
| 1, graded | 0.002 | 0.106 | 0.108 |
| 1, uniform | 0.007 | 0.304 | 0.312 |
| 2, graded | −0.051 | 0.098 | 0.046 |
| 2, uniform | −0.202 | 0.217 | 0.012 |

The two parts come from the formula. For level 1 the graded mesh is almost three times better. For level 2 the uniform mesh looks better, but its error is the remainder of two terms near 0.2 meV. Such a cancellation belongs to this well and this level and should not guide the choice of mesh. In the level spacing the error is $0.012-0.312=-0.300$ meV on the uniform mesh and $0.046-0.108=-0.062$ meV on the graded one. For this well, with the walls held 16 nm from it, the graded mesh is the sounder of the two. For level 1 the gain lies in the barrier part, so it comes from the short intervals just outside the interfaces. Moving the walls closer is another way to shorten the intervals, at the price of a larger wall shift.

The well part of level 1 is positive, unlike that of the flat box. For $u=A\cos kz$,

$$\int_{-a}^{a}(uu''+2u'^2)\,dz=A^2k^2\int_{-a}^{a}\left(\tfrac12-\tfrac32\cos2kz\right)dz=A^2k^2\left(a-\frac{3\sin2ka}{2k}\right).$$

In a flat box $2ka=\pi$ and the sine vanishes. Here $k=\sqrt{0.067\times0.04085/0.0381}=0.268$ nm⁻¹, so $2ka=2.14$ and the bracket is about $-0.7$ nm. The factor $V-E=-E$ makes the contribution positive.

Averaging the unscaled matrix with its transpose gives 40.64 and 155.25 meV on the graded mesh. These lie 0.32 and 1.44 meV below the correct eigenvalues of the same mesh, although the widths change gently. On the 0.5 : 1 : 1.5 mesh with 50 repetitions the lowest value is $-11.1$ eV, far below the bottom of the well.

## Interfaces on and between nodes

If an interface node is given the full barrier edge instead of the cell mean, its diagonal element $K_{ii}$ gains $V_0h_{\rm well}/2$, where $h_{\rm well}$ is the adjacent interval in the well. First-order perturbation theory gives a shift $V_0u(a)^2h_{\rm well}/2$ per interface. With $u(a)=0.1968$ nm$^{-1/2}$ and two interfaces,

$$\Delta E\approx0.23\times0.25\times0.1968^2\ \text{eV}=2.23\ \text{meV}.$$

The matrix gives 2.13 meV, about twenty times the discretisation error of that level. The fault is of first order in $h$. To that order, it is as if the step in the band edge had been moved half an interval into the well at each side, while the step in the mass has stayed in place.

Sometimes an interface cannot be put on a node. Then use a test function whose slope within each interval is proportional to $m$, namely $v'=m\,\Delta v/\int m\,dz$. The mass cancels in $\int(\hbar^2/2m)u'v'dz=\sum g_i\Delta v\,\Delta u$, and the kinetic part is again exact. In the interval with the jump, the cells preserve the integral of $V_b$, while $uv$ differs from its node values by $O(h)$ over a length $h$. A fixed number of such intervals adds an error of $O(h^2)$, whose size depends on where the interface falls.

Averaging $1/m$ over that interval, instead of integrating $m$, changes $g_i$ by a fixed fraction. The energy changes by $\delta g_i(\Delta u)^2\sim h^{-1}h^2=h$. Uniform meshes of 643 and 1283 intervals, with each interface at one fifth of an interval from the barrier side, tested both statements for level 1: the error with the integrated mass had order 1.98, and the extra shift from averaging $1/m$ had order 0.996.

## The same cells for Poisson's equation

For the electrostatic energy $U$ of an electron, $-(\varepsilon U')'=e^2n$, plus the terms of fixed charges. If one subband holds a sheet density $N_s$, then

$$n_i=N_s\psi_i^2=\frac{N_s\varphi_i^2}{w_i},\qquad \int_{{\rm cell}\,i}n\,dz\approx w_in_i=N_s\varphi_i^2 .$$

The number of electrons per unit area in each cell is $N_s$ times the squared component of the unit eigenvector, and the total is $N_s$ on any mesh. Using $\varphi_i^2$ as the density would instead imprint the mesh widths on it. Constant $\varepsilon U'$ across an interval gives the coupling $1/\int dz/\varepsilon$, so here $1/\varepsilon$ plays the part that $m$ played above.

Put $5\times10^{11}$ cm⁻² electrons into level 1, take a relative permittivity of 13 throughout, and hold $U=0$ at both walls. From the centre of the well to its edge $U$ falls by 7.885 meV on the graded mesh, against 7.877 meV by quadrature of the analytic density. One return of this potential to the Schrödinger equation, with its zero moved to the well centre, shifts the levels by $-2.5$ and $-6.3$ meV. Electrons repel one another, so $U$ is highest at the centre and the outer parts of each state lie lower. This is one pass, not a self-consistent solution.

## How much accuracy the real well deserves

The masses, offset and width are in the usual range for GaAs wells, and the charge's largest field, 0.035 MV/cm, is well below the breakdown field of GaAs, roughly a few tenths of MV/cm. The model's assumptions matter more than the mesh. A simple energy-dependent mass, with rough gaps of 1.4 and 1.8 eV, shifts the levels by $+0.7$ and $-6.6$ meV: a heavier well mass lowers the kinetic energy and a lighter barrier mass raises it, so the two effects compete. Widening the well by 0.28 nm, about one monolayer, gives $-1.9$ and $-6.5$ meV. At 300 K about 1.6 % of the electrons would occupy the second subband of the flat-band well, and the heavier barrier mass lowers the in-plane energy of level 1 by about 0.4 meV at a kinetic energy $k_BT$. With flat bands the hard walls change neither level by more than about $10^{-4}$ meV. The one-pass potential lowers the band edge at the walls to about 0.17 eV, and the wall shift of level 2 then grows to about $3\times10^{-3}$ meV. Exchange and correlation are left out, and they are not small: at this density a local-density estimate lowers the two levels by roughly 10 and 8 meV. The offset is also uncertain, and raising it to 0.25 eV lifts the levels by about 1 and 5 meV. The changes of mass model and layer width shift the levels by 0.7 to 6.6 meV. Against these the graded mesh's 0.1 meV is small, and effort is better spent on the mass model and the layer width than on more nodes. The uniform mesh's 0.3 meV is also below these shifts, so for this well grading is an inexpensive gain in level 1 and in the level spacing, not a necessity. The full values are in the numerical output below.

## Calculated quantities

```
hbar^2/(2 m_e) = 0.038100 eV nm^2
well 8.0 nm, barriers 16.0 nm, offset 0.23 eV
masses: well 0.067, barrier 0.092 (free electron masses)
graded mesh: 80 intervals, 0.2396 to 1.4071 nm
interface node: h left 0.23965, h right 0.25000 nm
  cell width w = 0.24482 nm
  w of left, right neighbour = 0.24923, 0.25000 nm
  g left, g right = 1.72807, 2.27462 eV nm
  cell mean of band edge = 0.11257 eV
  T diagonal = 16.46185 eV
  T to left = -6.99572 eV
  T to right = -9.19415 eV
  unscaled row: -7.05844, -9.29083 eV
  unscaled column: -6.93356, -9.09846 eV
  |psi_1| mesh, exact = 0.19632, 0.19681 nm^-1/2
level 1: exact 40.8523 meV, graded 40.9602, uniform 41.1640
  graded error 0.1079 meV; formula: well 0.0018 + barrier 0.1059 = 0.1077
  uniform error 0.3117 meV; formula: well 0.0074 + barrier 0.3037 = 0.3111
level 2: exact 156.6415 meV, graded 156.6877, uniform 156.6531
  graded error 0.0462 meV; formula: well -0.0512 + barrier 0.0975 = 0.0463
  uniform error 0.0116 meV; formula: well -0.2019 + barrier 0.2165 = 0.0146
averaged with transpose, graded: 40.637, 155.249 meV
averaged with transpose, rough mesh: level 1 -11.102 eV
rough mesh orders: energy 1.998, 1.999
  wavefunction 2.059, 2.005; residual 0.985
error formula, largest relative miss = 0.004 %
  test field 0.030 MV/cm, curvature 0.002 eV/nm^2
full barrier edge at interface nodes: 2.126 meV, rule 2.227 meV
interface inside interval: order 1.984
  shift from averaging 1/m: order 0.996
sheet density 5.0e+11 cm^-2, permittivity 13, 300 K
potential drop centre to interface: mesh 7.885 meV, quadrature 7.877 meV
largest field of this charge = 0.0348 MV/cm
Hartree shifts, one pass: -2.487, -6.284 meV (zero at well centre)
nonparabolic shifts: 0.676, -6.638 meV (gaps 1.4, 1.8 eV)
well wider by 0.28 nm: -1.871, -6.481 meV
hard-wall shifts: 1.8e-08, 1.1e-04 meV
kT = 25.85 meV; share in subband 2 = 1.59 %
barrier probability: 0.0573, 0.2684
in-plane mass mismatch at kT, level 1: 0.403 meV
```
